# Logarithmic Stress Relaxation in a Film Held at Fixed Strain: a program that tests the result

```python
# Result under test: a film held at fixed total strain and temperature, with
# plastic strain rate rate0*exp((stress-stress0)*V/kT), relaxes as
#   stress(t) = stress0 - (kT/V)*ln(1 + t/t0),   t0 = kT/(V*M*rate0).
# stress: equibiaxial film stress (MPa); M: biaxial modulus (MPa);
# V: activation volume conjugate to film stress (nm^3); rate0: initial
# in-plane plastic strain rate (1/s); kT is held in MPa nm^3 (1e-21 J).
# Material inputs are rough typical values for a copper film on silicon.
import itertools
import numpy as np
from scipy.constants import k as k_B, e as charge
from scipy.integrate import solve_ivp, simpson


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def relax(rate, start, times, modulus):
    """Integrate d(stress)/dt = -modulus*rate(stress, t) from time zero."""
    times = np.atleast_1d(np.asarray(times, float))
    sol = solve_ivp(lambda t, y: [-modulus * rate(y[0], t)],
                    (0.0, times[-1]), [start], method="Radau",
                    t_eval=times, rtol=1e-9, atol=1e-7)
    assert sol.success
    return sol.y[0]


# ---------- inputs ----------
T = 300.0
M = 260e3
stress0 = 300.0
stress_i = 100.0          # athermal internal stress
burgers = 0.256
v_shear = 100 * burgers**3
rate0 = 1e-6
rate_ref = 1e6            # rate without a barrier
theta = 0.1 * M           # hardening rate of the internal stress
h_film, grain = 1000.0, 1000.0
M_wafer, h_wafer = 180e3, 700e3
mismatch = 14e-6          # thermal expansion difference, 1/K
gb_D0, gb_Q = 5e12, 1.08  # boundary width*diffusivity nm^3/s; eV
minute, hour, day = 60.0, 3600.0, 86400.0
year = 365.25 * day

# ---------- slip geometry of a (111) film ----------
normal = np.ones(3) / np.sqrt(3)
in_plane = np.eye(3) - np.outer(normal, normal)
planes = [np.array(p) / np.sqrt(3) for p in
          [(1, 1, 1), (1, 1, -1), (1, -1, 1), (-1, 1, 1)]]
directions = [np.array(d) / np.sqrt(2) for d in
              [(1, 1, 0), (1, -1, 0), (1, 0, 1),
               (1, 0, -1), (0, 1, 1), (0, 1, -1)]]
factors, strain_sum = [], np.zeros((3, 3))
for m, d in itertools.product(planes, directions):
    if abs(m @ d) < 1e-12:
        resolved = m @ in_plane @ d
        if abs(resolved) > 1e-12:
            factors.append(abs(resolved))
            strain_sum += np.sign(resolved) * (np.outer(m, d)
                                               + np.outer(d, m)) / 2
s = factors[0]
assert len(factors) == 6 and np.allclose(factors, s)
# equal slips: equibiaxial in-plane strain (s/2)*sum, balancing normal strain
expected = (s / 2) * len(factors) * (in_plane - 2 * np.outer(normal, normal))
assert np.allclose(strain_sum, expected)

V = s * v_shear
kT = k_B * T / 1e-21
kT_eV = k_B * T / charge
a = kT / V
t0 = a / (M * rate0)


def exponential_rate(stress, t):
    return rate0 * np.exp((stress - stress0) / a)


def log_law(t):
    return stress0 - a * np.log1p(np.asarray(t) / t0)


# ---------- main law against direct integration ----------
times = np.array([minute, hour, day, 10 * day])
direct = relax(exponential_rate, stress0, times, M)
assert np.max(np.abs(direct - log_law(times))) < 1e-3
for T_test, V_test in [(250.0, 0.3), (350.0, 0.9)]:
    a_test = k_B * T_test / 1e-21 / V_test
    got = relax(lambda y, t: rate0 * np.exp((y - stress0) / a_test),
                stress0, times, M)
    want = stress0 - a_test * np.log1p(times * M * rate0 / a_test)
    assert np.max(np.abs(got - want)) < 1e-3
V_recovered = kT * np.log(10) / (direct[2] - direct[3])
assert abs(V_recovered / V - 1) < 2e-3   # finite t0 leaves a small offset
near = relax(exponential_rate, stress0, [0.95 * t0, 1.05 * t0], M)
slope_at_t0 = (near[0] - near[1]) / np.log(1.05 / 0.95)
assert abs(slope_at_t0 / a - 0.5) < 1e-3
early = relax(exponential_rate, stress0, [0.001 * t0], M)[0]
assert abs((stress0 - early) / (M * rate0 * 0.001 * t0) - 1) < 2e-3

# late rate and loss of memory of the starting stress
late_rate = exponential_rate(direct[2], day)
assert abs(late_rate * M * day / a - 1) < 1e-3
higher_start = stress0 + 20.0
higher = relax(exponential_rate, higher_start, [day], M)[0]
t0_higher = t0 * np.exp(-(higher_start - stress0) / a)
memory = a * np.log((day + t0) / (day + t0_higher))
assert abs(higher - direct[2] - memory) < 1e-3

# barrier climbed during relaxation
Q_start = kT_eV * np.log(rate_ref / rate0)
eV_per_unit = 1e-21 / charge
Q_day = Q_start + V * (stress0 - direct[2]) * eV_per_unit
assert abs(Q_day - kT_eV * np.log(rate_ref * M * (day + t0) / a)) < 1e-5

# ---------- reverse jumps ----------
x0 = (stress0 - stress_i) / a
tau_end = t0 * np.exp(x0) / 2


def two_way_rate(stress, t):
    return rate0 * (np.exp((stress - stress0) / a)
                    - np.exp(-(stress - stress_i) / a - x0))


end_times = np.array([day, 0.01 * tau_end, tau_end, 2 * tau_end])
two_way = relax(two_way_rate, stress0, end_times, M)
closed = stress_i + 2 * a * np.arctanh(np.tanh(x0 / 2)
                                       * np.exp(-end_times / tau_end))
assert np.max(np.abs(two_way - closed)) < 2e-3
assert abs(two_way[1] - log_law(end_times[1])) < 0.01 * a
assert two_way[3] - log_law(end_times[3]) > 0.2 * a

# ---------- hardening: stress and plastic strain followed separately ----------
def hardening_system(t, y):
    rate = rate0 * np.exp((y[0] - stress0 - theta * y[1]) / a)
    return [-M * rate, rate]


hard_solution = solve_ivp(hardening_system, (0, day), [stress0, 0.0],
                          method="Radau", rtol=1e-9, atol=[1e-7, 1e-13])
assert hard_solution.success
drop_hard = stress0 - hard_solution.y[0, -1]
g = 1 + theta / M
assert abs(drop_hard - a / g * np.log1p(g * day / t0)) < 2e-3

# ---------- falling mobile dislocation density, down to one half ----------
drop = stress0 - direct[2]
fading = relax(lambda y, t: exponential_rate(y, t)
               * 0.5 * (1 + np.exp(-t / hour)), stress0, [day], M)[0]
active_time = 0.5 * (day + hour * (1 - np.exp(-day / hour)))
assert abs(fading - log_law(active_time)) < 1e-3
assert 0 < fading - direct[2] < a * np.log(2)

# ---------- power law with the same initial stress sensitivity ----------
n = stress0 / a
power = relax(lambda y, t: rate0 * (y / stress0)**n, stress0, [day], M)[0]
power_closed = stress0 * (1 + (n - 1) / n * day / t0)**(-1 / (n - 1))
assert abs(power - power_closed) < 1e-3

# ---------- curved barrier: Q**(2/3) linear in stress ----------
V_eV = V * eV_per_unit


def curved_barrier(stress):
    return (Q_start**(2 / 3) + 2 / 3 * V_eV * Q_start**(-1 / 3)
            * (stress0 - stress))**1.5


slope = (curved_barrier(stress0 - 0.01) - curved_barrier(stress0 + 0.01)) / 0.02
assert abs(slope / V_eV - 1) < 1e-6
curved = relax(lambda y, t: rate0 * np.exp(
    -(curved_barrier(y) - Q_start) / kT_eV), stress0, [day], M)[0]
drop_curved = stress0 - curved
Q_climbed = Q_start + kT_eV * np.log1p(day / t0)
estimate = 1.5 * Q_start**(1 / 3) / V_eV * (Q_climbed**(2 / 3)
                                            - Q_start**(2 / 3))
assert abs(estimate / drop_curved - 1) < 0.02  # neglects ln of the V change

# ---------- wafer compliance from full bilayer force and moment balance ------
lo, mid, hi = -h_wafer / 2, h_wafer / 2, h_wafer / 2 + h_film
wafer_mom = [M_wafer * (mid**p - lo**p) / p for p in (1, 2, 3)]
film_mom = [M * (hi**p - mid**p) / p for p in (1, 2, 3)]
tot = [w + f for w, f in zip(wafer_mom, film_mom)]
stretch, bend = np.linalg.solve([[tot[0], tot[1]], [tot[1], tot[2]]],
                                [-film_mom[0], -film_mom[1]])
film_fraction = 1 + stretch + bend * (mid + hi) / 2
compliance = 1 / film_fraction - 1
four_r = 4 * M * h_film / (M_wafer * h_wafer)
assert abs(compliance / four_r - 1) < 0.02   # terms of order h_film/h_wafer
soft = relax(exponential_rate, stress0, [day], M / (1 + four_r))[0]

# ---------- grain-boundary diffusion from the free surface ----------
N = 200
second = (np.diag(-2.0 * np.ones(N)) + np.diag(np.ones(N - 1), 1)
          + np.diag(np.ones(N - 1), -1))
second[-1, -2] = 2.0
profile = np.linalg.solve(second, -np.ones(N) / N**2)
mean_profile = simpson(np.concatenate([[0.0], profile]), dx=1 / N)
assert abs(mean_profile - 1 / 3) < 1e-8
atom_volume = burgers**3 / np.sqrt(2)


def boundary_rate(stress, temperature):
    thermal = k_B * temperature / 1e-21
    width_D = gb_D0 * np.exp(-gb_Q * charge / (k_B * temperature))
    return 3 * atom_volume * width_D * stress / (thermal * grain * h_film**2)


# ---------- temperature drift of one kelvin ----------
drift_stress = M * mismatch
drift_rate = np.exp(Q_start * charge / k_B * (1 / T - 1 / (T + 1))) - 1

# ---------- printed numbers ----------
show("Temperature", T, "K")
show("Biaxial modulus of film", M / 1e3, "GPa")
show("Starting stress", stress0, "MPa")
show("Athermal internal stress", stress_i, "MPa")
show("Initial plastic strain rate", rate0, "1/s")
show("Barrier-free strain rate", rate_ref, "1/s")
show("Burgers vector", burgers, "nm")
show("Shear activation volume", v_shear, "nm^3")
show("Active slip systems", len(factors))
show("Resolving factor s", s)
show("Film activation volume V", V, "nm^3")
show("kT", kT_eV, "eV")
show("Stress scale kT/V", a, "MPa")
show("Time t0", t0, "s")
show("Final slope per decade", a * np.log(10), "MPa")
for name, value in zip(["1 minute", "1 hour", "1 day", "10 days"], direct):
    show("Stress after " + name, value, "MPa")
show("Stress drop in 1 day", drop, "MPa")
show("Plastic strain in 1 day", drop / M)
show("Plastic strain rate at 1 day", late_rate, "1/s")
show("V recovered from days 1 to 10", V_recovered, "nm^3")
show("Higher starting stress", higher_start, "MPa")
show("Its excess stress after 1 day", higher - direct[2], "MPa", 2)
show("Barrier at start", Q_start, "eV")
show("Barrier after 1 day", Q_day, "eV")
show("Initial effective stress over kT/V", x0)
show("End time of log law", tau_end / year, "years", 3)
show("Effective stress at end time", two_way[2] - stress_i, "MPa", 3)
show("Log law there", log_law(tau_end) - stress_i, "MPa", 3)
show("Effective stress at twice end time", two_way[3] - stress_i, "MPa", 3)
show("Hardening rate", theta / 1e3, "GPa")
show("1-day drop with hardening", drop_hard, "MPa")
show("Apparent V with hardening", V * g, "nm^3")
show("1-day drop, mobile density halving", stress0 - fading, "MPa")
show("Bound on that loss", a * np.log(2), "MPa", 3)
show("Power-law exponent", n)
show("1-day drop, power law", stress0 - power, "MPa")
show("1-day drop, curved barrier", drop_curved, "MPa")
show("Film thickness and grain size", h_film, "nm")
show("Wafer thickness", h_wafer / 1e3, "um")
show("Wafer biaxial modulus", M_wafer / 1e3, "GPa")
show("Wafer compliance correction 4r", 100 * four_r, "%", 3)
show("Its effect on 1-day stress", soft - direct[2], "MPa", 2)
show("Boundary width*diffusivity prefactor", gb_D0, "nm^3/s")
show("Boundary diffusion energy", gb_Q, "eV")
show("Boundary creep at 1-day stress, 300 K",
     boundary_rate(direct[2], 300.0), "1/s", 2)
show("Boundary creep at same stress, 400 K",
     boundary_rate(direct[2], 400.0), "1/s", 2)
show("Thermal expansion mismatch", mismatch * 1e6, "ppm/K")
show("Stress change for 1 K drift", drift_stress, "MPa", 3)
show("Glide rate change for 1 K at fixed stress", 100 * drift_rate, "%", 2)
print("OK")
```

Printed output:

```
Temperature: 300 K
Biaxial modulus of film: 260 GPa
Starting stress: 300 MPa
Athermal internal stress: 100 MPa
Initial plastic strain rate: 1e-06 1/s
Barrier-free strain rate: 1e+06 1/s
Burgers vector: 0.256 nm
Shear activation volume: 1.678 nm^3
Active slip systems: 6
Resolving factor s: 0.2722
Film activation volume V: 0.4566 nm^3
kT: 0.02585 eV
Stress scale kT/V: 9.071 MPa
Time t0: 34.89 s
Final slope per decade: 20.89 MPa
Stress after 1 minute: 290.9 MPa
Stress after 1 hour: 257.9 MPa
Stress after 1 day: 229.1 MPa
Stress after 10 days: 208.2 MPa
Stress drop in 1 day: 70.89 MPa
Plastic strain in 1 day: 0.0002727
Plastic strain rate at 1 day: 4.036e-10 1/s
V recovered from days 1 to 10: 0.4567 nm^3
Higher starting stress: 320 MPa
Its excess stress after 1 day: 0.0033 MPa
Barrier at start: 0.7143 eV
Barrier after 1 day: 0.9164 eV
Initial effective stress over kT/V: 22.05
End time of log law: 2.08e+03 years
Effective stress at end time: 7 MPa
Log law there: 6.29 MPa
Effective stress at twice end time: 2.47 MPa
Hardening rate: 26 GPa
1-day drop with hardening: 65.23 MPa
Apparent V with hardening: 0.5023 nm^3
1-day drop, mobile density halving: 64.98 MPa
Bound on that loss: 6.29 MPa
Power-law exponent: 33.07
1-day drop, power law: 64.65 MPa
1-day drop, curved barrier: 68.53 MPa
Film thickness and grain size: 1000 nm
Wafer thickness: 700 um
Wafer biaxial modulus: 180 GPa
Wafer compliance correction 4r: 0.825 %
Its effect on 1-day stress: 0.075 MPa
Boundary width*diffusivity prefactor: 5e+12 nm^3/s
Boundary diffusion energy: 1.08 eV
Boundary creep at 1-day stress, 300 K: 7.1e-15 1/s
Boundary creep at same stress, 400 K: 1.8e-10 1/s
Thermal expansion mismatch: 14 ppm/K
Stress change for 1 K drift: 3.64 MPa
Glide rate change for 1 K at fixed stress: 9.6 %
OK
```
